Fast initial oxidation of silicon does not prove charged oxidants

Suppose a thin oxide on silicon grows faster than the law that fits its later growth, and the excess is taken as proof that the oxidant is an ion pulled inward by an electric field. Once an ion density and a jump distance are assumed, an ion diffusivity and a potential drop can be fitted to the thickness curve, and a bias recommended to control the growth. If the oxidant is neutral O₂ crossing an oxide whose diffusivity varies with depth, the fit can be just as good while both fitted quantities are meaningless and the bias exerts no pull on the oxidant. The counter-example below starts from a field-assisted rate curve and constructs a neutral model with the same curve.

**Setting and conventions**

The oxide is planar, with thickness x. Temperature and gas pressure are fixed, and the reaction at the silicon is irreversible. N is the number of O₂ molecules built into unit volume of oxide, so an oxidant flux J gives the growth rate R = dx/dt = J/N. Transport is quasi-steady: the flux is uniform through the film at each instant. "Enhanced" means faster than the thick-film linear-parabolic law extrapolated to small x,

R_thick(x) = B/(2x + A).

**The charged model**

Let the oxidant be O₂⁻, with fixed density C₀ just inside the gas-side surface. The outer surface is negative and the silicon positive, with a potential drop V that does not change as the film grows. Put u = qV/(k_BT), with q the elementary charge, and let z run from the gas side (0) to the silicon (x). The field V/x drives the ions towards larger z, so for linear drift

J = D_c (−dC/dz + uC/x).

Multiplying by exp(−uz/x) turns the bracket into a total derivative:

d/dz [C exp(−uz/x)] = −(J/D_c) exp(−uz/x).

Integration from 0 to x gives

C(x) exp(−u) − C₀ = −J g x/D_c,  g = (1 − exp(−u))/u.

At the interface the ion makes a last jump into the reaction site. The top of its barrier lies a distance a along the field, so the field lowers the barrier by qaV/x. The jump rate gains the factor exp(b/x), with b = au:

J = k_c exp(b/x) C(x).

Inserting C(x) = J exp(−b/x)/k_c and dividing by J,

C₀/J = exp(−u − b/x)/k_c + g x/D_c.

Since 1/R = N/J, multiplication by N/C₀ gives 1/R = [2x + A exp(−b/x)]/B, that is

R(x) = B/(2x + A exp(−b/x)),
B = 2D_c C₀/(gN),  A = 2D_c exp(−u)/(g k_c).

Without barrier lowering, b = 0 and the linear-parabolic law returns with no initial excess: at constant drop, linear drift only rescales A and B. The enhancement in this model comes from the interface jump. For x much larger than b, exp(−b/x) ≈ 1 − b/x, and to first order in b

R/R_thick ≈ 1 + Ab/[x(2x + A)].

The excess falls as 1/x while 2x is small compared with A, and as 1/x² when 2x is large.

**The neutral twin**

Now let the oxidant be neutral O₂ with solubility C* at the gas side, a field-independent reaction constant k, and a diffusivity D(s) that depends on the distance s from the Si/SiO₂ interface. Steady flux towards the silicon means D(s) dC/ds = J, and the reaction gives C(0) = J/k. Integrating from s = 0 to x, where C = C*,

C*/J = 1/k + ∫₀ˣ ds/D(s).

Call the left side W(x) = C*/(N R(x)), the total resistance. For the curve above,

W(x) = [x + (A/2) exp(−b/x)]/D∞,  D∞ = BN/(2C*).

Differentiating the integral gives W′(x) = 1/D(x). Because the derivative of exp(−b/x) is (b/x²) exp(−b/x),

D(s) = D∞/[1 + (Ab/(2s²)) exp(−b/s)],  s ≥ x_i,

where x_i is the thickness at which the curve begins. Below x_i the curve fixes only the sum of 1/k and the resistance of the first layer. One choice continues D as the constant D(x_i). Then 1/k is what remains:

1/k = W(x_i) − x_i W′(x_i)
 = (1/D∞)[x_i + (A/2) exp(−b/x_i) − x_i − (Ab/(2x_i)) exp(−b/x_i)]
 = (A/(2D∞)) exp(−b/x_i) (1 − b/x_i).

This is positive if x_i > b. For a smaller x_i, a less resistive first layer must be chosen.

The growth time is also the same for both models, since t = ∫dx/R:

t = (1/B) [y² + A(y exp(−b/y) − b E₁(b/y))], taken from y = x_i to y = x,

with E₁(p) = ∫ₚ^∞ exp(−v)/v dv. To verify it, the derivative of y exp(−b/y) is (1 + b/y) exp(−b/y), and that of −b E₁(b/y) is −(b/y) exp(−b/y). Their sum is exp(−b/y), as required.

**Numbers for dry oxidation at 1000 °C**

Take A = 160 nm and B = 12000 nm²/h, rough typical values, with the chosen parameters V = 0.50 V, a = 0.25 nm and x_i = 1.5 nm. Then k_BT = 0.1097 eV, u = 0.50/0.1097 = 4.56 and b = 0.25 × 4.56 = 1.14 nm. At x_i the exponential is exp(−1.139/1.5) = 0.468, so

R = 12000/(3 + 160 × 0.468) = 154 nm/h,
R_thick = 12000/(3 + 160) = 73.6 nm/h.

The film starts 2.1 times faster than the thick-film law. The excess is 24 % at 5 nm, 11 % at 10 nm and 5 % at 20 nm. Growth from 1.5 to 10 nm takes 5.8 min instead of 7.3 min.

For the neutral twin, N = 2.25×10²² cm⁻³ and C* = 5×10¹⁶ cm⁻³ give D∞ = 7.5×10⁻⁹ cm²/s. The ratio D/D∞ is 0.050 at 1.5 nm, 0.26 at 5 nm and 0.82 at 20 nm. With D held constant below x_i, the reaction constant is 8.9 times the value 2D∞/A that the thick-film law would suggest.

The charged rates found by numerical integration of the transport equation, and the neutral rates found by quadrature of the resistance, agree to a relative 3×10⁻¹² at six thicknesses from 1.5 to 20 nm. The quasi-steady assumption was tested by a moving-boundary calculation that keeps the stored gas and the outward motion of the oxide. With C*/N raised to 10⁻⁴, it reached 14.9995 nm at the time when the formula gives 15 nm. At the example's C*/N = 2.2×10⁻⁶, the estimated relative shift in thickness from stored gas is below 10⁻⁶.

**Why the layer is slow**

It is tempting to explain fast early growth by fast diffusion near the interface. But if the layer is faster than the thick oxide and D∞ holds everywhere beyond it, early growth is retarded wherever the extrapolated law gives a positive rate. Let D(s) approach D∞ quickly enough for the integrals below to converge. At large x the resistance approaches the line

W_line(x) = 1/k + x/D∞ + ∫₀^∞ (1/D − 1/D∞) ds.

Subtracting W(x) = 1/k + x/D∞ + ∫₀ˣ (1/D − 1/D∞) ds leaves

W_line(x) − W(x) = ∫ₓ^∞ (1/D − 1/D∞) ds.

Where W_line(x) is positive, growth at thickness x is enhanced if and only if this difference is positive. Where W_line(x) is zero or negative, the extrapolated law gives no physical rate to compare with. The thick film contains slow oxide that the thin film has not yet acquired, and the extrapolated line charges the thin film for it.

In the example the line has the intercept A/2 = 80 nm, measured as an equivalent thickness of oxide with diffusivity D∞. With D held constant below x_i, the reaction contributes 80/8.9 = 9 nm of this, and the excess resistance of the slow layer the other 71 nm. A different first layer would divide the 80 nm differently without changing the curve. Conversely, a 5 nm layer with diffusivity 10D∞ and reaction resistance A/(2D∞) grows at 1.5 nm with 0.96 of the rate given by its own extrapolated law, a retardation.

**General statement and proof**

Let R(x) be positive and continuously differentiable for x ≥ x_i, with R′(x) < 0. Then, in the quasi-steady model, there are a positive profile D(s) and a positive constant k with which a neutral oxidant reproduces R(x) for every x ≥ x_i. Conversely, any neutral model with constant C* and k and a fixed, positive, finite D(s) has a strictly decreasing rate.

Proof. Define W = C*/(NR). Then W′ = −C*R′/(NR²) > 0, so

D(x) = 1/W′(x) = −N R²/(C* R′)

is positive for x ≥ x_i. On 0 < s < x_i choose any positive profile whose resistance ρ is less than W(x_i), for instance a sufficiently large constant D. Set 1/k = W(x_i) − ρ > 0. The total resistance at thickness x is then

1/k + ρ + ∫ W′(s) ds from x_i to x = W(x_i) + W(x) − W(x_i) = W(x),

so the rate is C*/(NW) = R. For the converse, 1/k + ∫₀ˣ ds/D grows strictly with x because 1/D > 0, and the rate is inversely proportional to it. ∎

The solution is not unique. Besides the freedom below x_i, the curve fixes only the products C*D and C*k, so C* must come from elsewhere. Nor does the construction show that the oxidant is neutral: it shows that a thickness curve whose growth rate steadily decreases cannot decide.

**A curve outside the class**

Let the field F, rather than the drop, be constant, as a fixed sheet of charge could provide. Then u = x/ℓ with ℓ = k_BT/(qF), and the same derivation gives

C₀/J = exp(−(x + a)/ℓ)/k_c + (ℓ/D_c)(1 − exp(−x/ℓ)).

Its derivative is exp(−x/ℓ)[1/D_c − exp(−a/ℓ)/(ℓk_c)], which is negative when D_c > ℓk_c exp(a/ℓ). The rate then rises with thickness. With the example's ion constants and F = 1 MV/cm, it is 6.0 times larger at 4 nm than at 2 nm. No fixed positive D(s) can reproduce that. Even so, a rising growth rate excludes only this neutral class; a neutral model whose k or D changes with time is not excluded.

**Measurements that discriminate**

Raising the drop across the oxide by 0.1 V, with C₀, D_c and k_c held fixed, multiplies the charged rate by 2.6 at 2 nm and by 2.2 at 10 nm. The neutral rate does not change, provided the bias leaves C*, D and k alone.

Etch-back answers a different question. During uninterrupted growth, a profile measured from the outer surface gives the same integral, hence the same curve, as one measured from the interface. Now etch a 10 nm film from outside to 4 nm. If D depends on distance from the interface, the slow layer remains and growth resumes at 93.5 nm/h. If D belongs to oxide at a fixed depth below the original surface, the slowest oxide is gone. The remaining 4 nm has diffusivities from 0.32 to 0.55 D∞, and with the reaction constant of the example the rate is 329 nm/h. Other choices of the first layer give between about 125 and 650 nm/h, always above 93.5 nm/h. The charged model, with its drop restored, also gives 93.5 nm/h, so etch-back does not separate it from the interface-tied neutral model.

**The example beside a real oxide**

Dry oxidation of silicon near 1000 °C does show an initial excess over roughly the first 20 nm, but the example is not a fit to it. V, a and the ion density C₀ = 5×10¹⁴ cm⁻³ are chosen, not measured. The field at 1.5 nm is 3.3 MV/cm, below the rough room-temperature breakdown field of 10 MV/cm; the oxide is weaker at 1000 °C, so this comparison does not show that the film would withstand the field during growth. Nonlinear hopping inside the film would change the rate there by about 0.35 %. At 20 nm, ionic space charge would raise the field at the interface by about 2.4 %, and with it the jump factor exp(b/x) by about 0.1 %; it also weakens the field near the gas side, which slows transport and cancels that gain to within about 0.01 % of the rate. The neglect of space charge fails in thicker films: with this ion density it would lower the charged rate by about 4 % at 100 nm, 18 % at 300 nm and 54 % at 1 µm. The charged formula, and with it the identification of A and B with the thick-film constants, therefore holds for the example only up to a few tens of nanometres. The starting film is only about four molecular layers thick, so D(s) there is an effective parameter.

The weak point is the constant drop, which needs electrons from the silicon as fast as ions arrive. A rough estimate with a flat-topped barrier gives a supply 2×10⁴ times the need at 1.5 nm, but only 0.4 to 0.7 of it at 3, 5 and 20 nm. The drop itself raises the outer end of the barrier by 0.5 eV, which reduces emission over the top by a further factor of up to exp(u) ≈ 95. On these numbers the charged model cannot hold its drop between 3 and 20 nm without another source of electrons. Thicker films do not simply cure this: the need falls because growth is slower, but once electrons scatter while crossing the oxide their supply also falls as 1/x. If the drop vanished altogether, with the ion constants unchanged, the rate at 3 nm would fall from 104 nm/h to about C₀k_c/N = 0.8 nm/h. The drop would not vanish entirely: balancing emission over the tilted barrier against the ion flux, with electron backflow neglected, gives a drop of roughly 0.25 V and a rate near 9 nm/h at 3 nm. The neutral twin needs no electron supply. This is an argument from electrostatics and electron transport, and the thickness curve could not have supplied it. The numerical output below gives the remaining values.

Computed results

```
Temperature: 1273.15 K; kT = 0.1097 eV
Thick-film A = 160 nm, B = 12000 nm^2/h
Potential drop V = 0.50 V; half-jump a = 0.25 nm
u = qV/kT = 4.557; b = 1.139 nm; g = 0.2171
Starting thickness x_i = 1.5 nm
N = 2.25e+22, C* = 5.0e+16, C0(ion) = 5.0e+14 cm^-3
Ion diffusivity = 1.63e-07 cm^2/s
Ion reaction constant k_c = 9.83e-04 cm/s
Neutral D_inf = 7.50e-09 cm^2/s
Neutral k = 8.33e-03 cm/s
k / thick-film apparent k = 8.89
x nm | charged, neutral, thick-law rate nm/h | ratio | D(x)/D_inf
 1.5 | 154.12, 154.12, 73.62 | 2.094 | 0.0501
 2.0 | 126.97, 126.97, 73.17 | 1.735 | 0.0720
 3.0 | 103.95, 103.95, 72.29 | 1.438 | 0.1261
 5.0 | 87.34, 87.34, 70.59 | 1.237 | 0.2562
10.0 | 73.72, 73.72, 66.67 | 1.106 | 0.5515
20.0 | 62.78, 62.78, 60.00 | 1.046 | 0.8229
Largest relative charged-neutral mismatch: 2.7e-12
Time to 5 nm: 2.02 min; thick law 2.91 min
Time to 10 nm: 5.82 min; thick law 7.29 min
Time to 20 nm: 14.71 min; thick law 16.79 min
Moving-boundary target 15.0 nm: 14.9995 nm
  used C*/N = 1e-04; real C*/N = 2.2e-06
Stored-gas thickness shift, real C*/N: -7.5e-07 (relative)
Fast 5 nm layer (10 D_inf): rate/thick law at x_i = 0.961
Constant 1 MV/cm field: rate(4 nm)/rate(2 nm) = 6.03
Charged rate factor for +0.1 V: 2.64 at 2 nm, 2.23 at 10 nm
Etch-back from 10 to 4 nm, next growth rate:
  charged 93.50 nm/h
  neutral, interface-tied 93.50 nm/h
  neutral, surface-tied 329.30 nm/h
Field at x_i: 3.33 MV/cm; rough breakdown 10 MV/cm
Nonlinear hopping, rate error at x_i: 0.35 %
Ion space charge, interface field shift at 20 nm: 2.42 %
  resulting rate change: about 0.14 %
Rough Si/SiO2 barrier 3.1 eV, band edge 0.35 eV
  above Fermi level, tunnelling mass 0.42 m_e
Electron supply / ion current at 1.5 nm: 1.85e+04
Electron supply / ion current at 3.0 nm: 4.36e-01
Electron supply / ion current at 5.0 nm: 4.99e-01
Electron supply / ion current at 20.0 nm: 6.83e-01
Molecular layers in x_i: 4.2
```
